# Thermopower of a ballistic filament at its first channel threshold: a program that tests the result

```python
"""Thermopower of a ballistic filament with mu at its first threshold.

Result under test: S = -(k/e) 2 ln 2, independent of temperature T, for a
transmission that steps from 0 to 1 at the chemical potential mu.
Symbols: k Boltzmann constant, e > 0 elementary charge, kT thermal energy,
S = (mu_hot - mu_cold)/(e (T_hot - T_cold)) at zero current.
Energies are in meV and are measured from the mean chemical potential.
Example: a smooth GaAs constriction with rough typical parameters.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

K_MEV = c.k / c.e * 1e3      # meV/K
K_OVER_E = c.k / c.e * 1e6   # microvolt/K
NODES, WEIGHTS = np.polynomial.legendre.leggauss(24)


def energy_grid(kT, kinks):
    """Composite Gauss grid over +-40 kT with panel edges at the kinks."""
    lo, hi = -40 * kT, 40 * kT
    inside = [q for q in kinks if lo < q < hi]
    edges = np.unique(np.concatenate([np.linspace(lo, hi, 241), inside]))
    half = np.diff(edges)[:, None] / 2
    middle = (edges[1:] + edges[:-1])[:, None] / 2
    return (middle + half * NODES).ravel(), (half * WEIGHTS).ravel()


def moments(transmission, kT, kinks=(0.0,)):
    """Thermal averages L0 and L1 of the transmission."""
    energy, weight = energy_grid(kT, kinks)
    x = energy / kT
    kernel = weight * transmission(energy) * expit(x) * expit(-x) / kT
    return kernel.sum(), (kernel * x).sum()


def thermopower(transmission, kT, kinks=(0.0,)):
    L0, L1 = moments(transmission, kT, kinks)
    return -K_OVER_E * L1 / L0


def net_flow(transmission, T_hot, T_cold, dmu, kinks):
    """Energy integral of transmission times (f_hot - f_cold), in meV."""
    energy, weight = energy_grid(K_MEV * max(T_hot, T_cold), kinks)
    f_hot = expit(-(energy - dmu / 2) / (K_MEV * T_hot))
    f_cold = expit(-(energy + dmu / 2) / (K_MEV * T_cold))
    return np.sum(weight * transmission(energy) * (f_hot - f_cold))


def open_circuit_S(transmission, T, dT, kinks=(0.0,)):
    """Thermopower from the bias at which the full current vanishes."""
    bound = 20 * K_MEV * dT
    dmu = brentq(lambda d: net_flow(transmission, T + dT / 2, T - dT / 2,
                                    d, kinks), -bound, bound, xtol=1e-14)
    return dmu / dT * 1e3


def sharp(thresholds):
    th = np.atleast_1d(thresholds)
    return lambda energy: (energy[:, None] > th).sum(axis=1).astype(float)


def smooth(thresholds, width):
    th = np.atleast_1d(thresholds)
    return lambda energy: expit((energy[:, None] - th) / width).sum(axis=1)


def wave_transmission(k_squared, slope, Z, max_step):
    """Integrate psi'' = -k_squared psi from an outgoing wave at +Z to -Z."""
    def local(z):
        return np.sqrt(k_squared(z)), slope(z) / (4 * k_squared(z))
    k, g = local(Z)
    psi = 1 / np.sqrt(k) + 0j
    run = solve_ivp(lambda z, y: [y[1], -k_squared(z) * y[0]], (Z, -Z),
                    [psi, (1j * k - g) * psi], method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=max_step)
    psi, dpsi = run.y[:, -1]
    k, g = local(-Z)
    incoming = np.sqrt(k) / 2 * (psi + (dpsi + g * psi) / (1j * k))
    return 1 / abs(incoming) ** 2


# ---- inputs of the example (rough typical values) ----
T = 4.0                  # K
dT_example = 0.4         # K
mass_ratio = 0.067
spacing = 5.0            # meV, distance between channel thresholds
saddle = 0.5             # meV, hbar omega_x along the filament
density = 3e11           # cm^-2, sheet density of the leads
mobility = 1e6           # cm^2/Vs
offset = 0.1             # meV, misalignment of mu
kT = K_MEV * T
width = saddle / (2 * np.pi)
ladder = spacing * np.arange(40)
step = sharp(0.0)

# ---- main result against the full zero-current condition ----
S_ideal = -K_OVER_E * 2 * np.log(2)
L0, L1 = moments(step, kT)
assert abs(L0 - 0.5) < 1e-10 and abs(L1 - np.log(2)) < 1e-10
for temperature in (0.5, 4.0, 20.0, 300.0):
    S_direct = open_circuit_S(step, temperature, 1e-3 * temperature)
    assert abs(S_direct / S_ideal - 1) < 1e-5

# conductance from a small bias at equal temperatures
bias = 1e-4 * kT
G = 2 * c.e**2 / c.h * net_flow(step, T, T, bias, (0.0,)) / bias
assert abs(G / (c.e**2 / c.h) - 1) < 1e-6


# ---- misaligned chemical potential, u = (mu - threshold)/kT ----
def S_misaligned(u):
    return -K_OVER_E * ((1 + np.exp(-u)) * np.log1p(np.exp(u)) - u)


for u in (-2.0, -0.3, 0.3, 2.0):
    direct = open_circuit_S(sharp(-u * kT), T, 1e-3 * T, (-u * kT,))
    assert abs(direct / S_misaligned(u) - 1) < 1e-5
h = 1e-3
slope_numeric = (open_circuit_S(sharp(-h * kT), T, 1e-3 * T, (-h * kT,))
                 - open_circuit_S(sharp(h * kT), T, 1e-3 * T, (h * kT,)))
slope_numeric /= 2 * h
assert abs(slope_numeric / (K_OVER_E * np.log(2)) - 1) < 1e-3


# ---- several sharp channels ----
def S_ladder(temperature):
    d = ladder / (K_MEV * temperature)
    top = np.sum(d * expit(-d) + np.log1p(np.exp(-d)))
    return -K_OVER_E * top / np.sum(expit(-d))


for temperature in (4.0, 20.0):
    direct = open_circuit_S(sharp(ladder), temperature,
                            1e-3 * temperature, ladder)
    assert abs(direct / S_ladder(temperature) - 1) < 1e-5
assert abs(S_ladder(20.0)) > 1.05 * abs(S_ideal)

# ---- saddle transmission from the wave equation, energy in hbar omega_x ----
for eps in (-0.2, 0.0, 0.15):
    wave = wave_transmission(lambda z: z * z + 2 * eps,
                             lambda z: 2 * z, 15.0, 0.05)
    assert abs(wave - expit(2 * np.pi * eps)) < 1e-3

# limiting laws for a = width/kT, small and large
a = 0.1
assert abs(thermopower(smooth(0.0, a), 1.0) / -K_OVER_E
           - (2 * np.log(2) - np.pi**2 * a**2 / 12)) < 2e-4
a = 20.0
assert abs(thermopower(smooth(0.0, a), 1.0)
           / (-K_OVER_E * np.pi**2 / (6 * a)) - 1) < 0.01
L0_smooth = moments(smooth(0.0, width), kT)[0]
assert abs(L0_smooth - 0.5) < 1e-10

# ---- geometry and leads ----
mass = mass_ratio * c.m_e
omega_x = saddle * 1e-3 * c.e / c.hbar
omega_y = spacing * 1e-3 * c.e / c.hbar
# half-length: the threshold has dropped by half a channel spacing
half_length = np.sqrt(c.hbar * omega_y / mass) / omega_x * 1e9    # nm
n_si, mobility_si = density * 1e4, mobility * 1e-4
E_F = np.pi * c.hbar**2 * n_si / mass / c.e * 1e3                 # meV
free_path = c.hbar * np.sqrt(2 * np.pi * n_si) * mobility_si / c.e * 1e9


def mu_shift(temperature):
    thermal = K_MEV * temperature
    return thermal * np.log1p(-np.exp(-E_F / thermal))


hot = K_MEV * 20.0
mu_direct = brentq(lambda m: quad(lambda q: expit((m - q) / hot), 0,
                                  E_F + 40 * hot, points=[E_F],
                                  epsabs=1e-11, limit=200)[0] - E_F,
                   0.5 * E_F, 1.5 * E_F, xtol=1e-12)
assert abs(mu_direct - E_F - mu_shift(20.0)) < 1e-6

# diffusion thermopower of a 2D lead with constant scattering time
S_lead = -K_OVER_E * np.pi**2 / 3 * kT / E_F
lead_direct = thermopower(lambda q: np.maximum(q + E_F, 0), kT, (-E_F,))
assert abs(lead_direct / S_lead - 1) < 1e-4

# ---- weak backscattering, free path proportional to kinetic energy ----
reflect = [1 - wave_transmission(
    lambda z: k * k - 0.2 * np.exp(-(z / 0.05) ** 2), lambda z: 0.0,
    1.0, 0.01) for k in (0.5, 1.0)]
assert abs(reflect[0] / reflect[1] / 4 - 1) < 0.02
curvature = spacing / 2 / half_length**2     # meV/nm^2


def path_ratio(energy):
    """Integral of dz / free path over the constriction."""
    return (E_F / free_path * 2 / np.sqrt(energy * curvature)
            * np.arctan(half_length * np.sqrt(curvature / energy)))


ratio_direct = quad(lambda z: E_F / free_path / (kT + curvature * z * z),
                    -half_length, half_length)[0]
assert abs(ratio_direct / path_ratio(kT) - 1) < 1e-8


def scattered(energy):
    safe = np.maximum(energy, 1e-12)
    return np.where(energy > 0, 1 / (1 + path_ratio(safe)), 0.0)


# a constant loss factor must leave S unchanged, in the full current too
S_half = open_circuit_S(lambda q: 0.5 * step(q), T, 1e-3 * T)
assert abs(S_half / S_ideal - 1) < 1e-5
S_scattered = thermopower(scattered, kT)
assert abs(open_circuit_S(scattered, T, 1e-3 * T) / S_scattered - 1) < 1e-4

S_tunnel = thermopower(smooth(0.0, width), kT)
assert abs(S_tunnel) < abs(S_ideal)
S_finite = open_circuit_S(step, T, dT_example)

# ---- output ----
print(f"k/e = {K_OVER_E:.3f} uV/K")
print(f"L0 = {L0:.6f}, L1 = {L1:.6f} (pure numbers)")
print(f"L1/L0 = {L1 / L0:.6f} (pure number)")
print(f"ideal thermopower S = {S_ideal:.2f} uV/K")
print(f"S from zero current at 300 K = {S_direct:.2f} uV/K")
print("GaAs constriction, rough inputs:")
print(f"temperature = {T:.1f} K, kT = {kT:.4f} meV")
print(f"effective mass = {mass_ratio:.3f} m_e")
print(f"channel spacing = {spacing:.1f} meV")
print(f"saddle energy hbar omega_x = {saddle:.2f} meV")
print(f"sheet density = {density:.1e} cm^-2")
print(f"mobility = {mobility:.1e} cm^2/Vs")
print("Ideal filament:")
print(f"mean carrier energy above mu = {kT * L1 / L0:.4f} meV")
print(f"conductance = {G * 1e6:.2f} uS")
print(f"temperature difference = {dT_example:.2f} K")
print(f"linear voltage magnitude = {abs(S_ideal) * dT_example:.2f} uV")
print(f"full zero-current voltage = {abs(S_finite) * dT_example:.3f} uV")
print("Neglected effects at the example temperature:")
print(f"constriction length = {2 * half_length:.0f} nm")
print(f"step width hbar omega_x/(2 pi) = {width:.4f} meV")
print(f"a = width/kT = {width / kT:.4f}")
print(f"S with tunnelling = {S_tunnel:.2f} uV/K")
print(f"tunnelling change of |S| = {100*(S_tunnel/S_ideal-1):.2f} %")
print(f"spacing/kT = {spacing / kT:.2f}")
print(f"higher-channel change of S = {S_ladder(T) - S_ideal:.1e} uV/K")
print(f"S, mu {offset:.1f} meV above = "
      f"{S_misaligned(offset / kT):.2f} uV/K")
print(f"S, mu {offset:.1f} meV below = "
      f"{S_misaligned(-offset / kT):.2f} uV/K")
print(f"lead Fermi energy = {E_F:.2f} meV")
print(f"lead mu shift from 0 K = {mu_shift(T):.1e} meV")
print(f"lead mean free path = {free_path:.0f} nm")
print(f"length/free path at energy kT = {path_ratio(kT):.3f}")
print(f"S with backscattering estimate = {S_scattered:.1f} uV/K")
print(f"lead diffusion thermopower = {S_lead:.2f} uV/K")
print("T (K): S sharp one channel, tunnelling, sharp ladder, both (uV/K)")
for temperature in (0.5, 1.0, 2.0, 4.0, 10.0, 20.0):
    q = K_MEV * temperature
    row = (thermopower(step, q), thermopower(smooth(0.0, width), q),
           S_ladder(temperature),
           thermopower(smooth(ladder, width), q, ladder))
    print(f"{temperature:4.1f}: " + ", ".join(f"{v:.2f}" for v in row))
print("success")
```

It prints:

```
k/e = 86.173 uV/K
L0 = 0.500000, L1 = 0.693147 (pure numbers)
L1/L0 = 1.386294 (pure number)
ideal thermopower S = -119.46 uV/K
S from zero current at 300 K = -119.46 uV/K
GaAs constriction, rough inputs:
temperature = 4.0 K, kT = 0.3447 meV
effective mass = 0.067 m_e
channel spacing = 5.0 meV
saddle energy hbar omega_x = 0.50 meV
sheet density = 3.0e+11 cm^-2
mobility = 1.0e+06 cm^2/Vs
Ideal filament:
mean carrier energy above mu = 0.4778 meV
conductance = 38.74 uS
temperature difference = 0.40 K
linear voltage magnitude = 47.78 uV
full zero-current voltage = 47.743 uV
Neglected effects at the example temperature:
constriction length = 302 nm
step width hbar omega_x/(2 pi) = 0.0796 meV
a = width/kT = 0.2309
S with tunnelling = -115.98 uV/K
tunnelling change of |S| = -2.91 %
spacing/kT = 14.51
higher-channel change of S = -1.2e-03 uV/K
S, mu 0.1 meV above = -102.85 uV/K
S, mu 0.1 meV below = -137.47 uV/K
lead Fermi energy = 10.72 meV
lead mu shift from 0 K = -1.1e-14 meV
lead mean free path = 9037 nm
length/free path at energy kT = 0.468
S with backscattering estimate = -137.6 uV/K
lead diffusion thermopower = -9.12 uV/K
T (K): S sharp one channel, tunnelling, sharp ladder, both (uV/K)
 0.5: -119.46, -61.37, -119.46, -61.37
 1.0: -119.46, -89.06, -119.46, -89.06
 2.0: -119.46, -107.86, -119.46, -107.86
 4.0: -119.46, -115.98, -119.46, -115.98
10.0: -119.46, -118.87, -122.27, -121.71
20.0: -119.46, -119.31, -142.78, -142.65
success
```
